# Central-difference Dirac operators: doublers, their handedness and the Wilson term

Put a massless electron on a one-dimensional grid, choose the spinor component that should move right at the speed of light, and propagate it with a central-difference derivative. A smooth packet moves right. A packet with the same envelope, but with a sign that alternates from site to site, moves left at the same speed. It has low energy, although its wavelength is two grid spacings. The questions for an implementation are where such states come from, how many there are, and what it costs to move them to high energy.

## Setting and conventions

Hartree atomic units are used: $\hbar=1$, the electron mass is 1, and $c$ is kept. Time is continuous, so errors of a time integrator are a separate matter. Space is a cubic lattice of spacing $a$ in $d=1,2,3$ dimensions, periodic with $N$ sites per side. Momentum components lie in $-\pi/a<p_i\le\pi/a$.

The matrices $\alpha_i$ and $\beta$ are Hermitian, square to one and anticommute with each other. The central difference replaces each momentum operator by

$$(P_i\psi)(x)=-\frac{i}{2a}\,[\psi(x+ae_i)-\psi(x-ae_i)],$$

where $e_i$ is a unit vector. The naive free Hamiltonian is

$$H_0=c\sum_i\alpha_iP_i+\beta mc^2 .$$

## Dispersion and zeros

On a plane wave $e^{ip\cdot x}$ the two shifts give factors $e^{\pm ip_ia}$, so $P_i$ becomes the number

$$s_i=-\frac{i}{2a}\left(e^{ip_ia}-e^{-ip_ia}\right)=\frac{\sin(p_ia)}{a}.$$

Now square $H_0(p)=c\sum_i\alpha_is_i+\beta mc^2$. Since $s_is_j$ is symmetric,

$$\sum_{ij}\alpha_i\alpha_js_is_j=\tfrac12\sum_{ij}(\alpha_i\alpha_j+\alpha_j\alpha_i)s_is_j=\sum_is_i^2 .$$

The terms mixing $\alpha_i$ and $\beta$ cancel by anticommutation, and $\beta^2=1$. Hence

$$E^2=c^2\sum_i\frac{\sin^2(p_ia)}{a^2}+m^2c^4. \tag{1}$$

Both signs of $E$ occur with equal multiplicity, because $H_0(p)$ has zero trace. The expression $\sin(pa)/a$ is therefore the lattice form of each momentum component. Multiplied by $c$, it is the energy itself for one massless chiral component in $d=1$.

For $m=0$, a zero of (1) requires every sine to vanish, because a sum of squares has no cancellations. Each $p_i$ is then $0$ or $\pi/a$: two choices per direction, $2^d$ zeros in all. Call these corners $K$, and let $n$ be the number of components equal to $\pi/a$. There are $\binom dn$ corners with given $n$. The corner $n=0$ is the intended particle; the others are doublers.

A periodic lattice has $p_i=2\pi j/(Na)$ with integer $j$, so it contains $\pi/a$ when $N$ is even. With odd $N$ the exact edge zeros are absent, but the doublers are not. In $d=1$ the momenta nearest the edge satisfy $pa=\pi\pm\pi/N$ (modulo $2\pi$), and their energy is $c\sin(\pi/N)/a$. For $N=41$ this is $0.0765\,c/a$, about half the lowest nonzero continuum value, $2\pi c/(Na)=0.1532\,c/a$. An odd grid hides the doubler from a count of exact zeros and leaves it in the dynamics.

## Handedness of the zeros

Write $p=K+q$ with small $q$, and let $\eta_i=\cos(K_ia)$, which is $+1$ for a zero component and $-1$ for an edge component. Because $\sin(K_ia)=0$, the addition theorem gives

$$s_i=\frac{\eta_i\sin(q_ia)}{a}\approx\eta_iq_i. \tag{2}$$

Every massless corner is thus a relativistic cone of speed $c$, with one axis reversed for each edge component. The orientation of the map from $p$ to $s$ is

$$\chi=\operatorname{sgn}\det\frac{\partial s_i}{\partial p_j}=\prod_i\eta_i=(-1)^n. \tag{3}$$

The derivative matrix is diagonal with entries $\cos(p_ia)$, which gives the product. Summed over corners, $\sum_n\binom dn(-1)^n=(1-1)^d=0$: the two orientations are equally common. Their physical meaning depends on $d$.

**Three dimensions.** Choose $\alpha_i=\gamma_5\Sigma_i$, where $\Sigma_i$ are the spin matrices (Pauli matrices repeated in two blocks), $\gamma_5=\mathrm{diag}(1,1,-1,-1)$, and $\beta$ exchanges the blocks. Then $\gamma_5$ commutes with $\Sigma_i$ and anticommutes with $\beta$, while $\beta$ commutes with $\Sigma_i$. For $m=0$, $\gamma_5$ is conserved. In its sector $+1$, near a corner,

$$H\approx c\sum_i\sigma_i'q_i,\qquad \sigma_i'=\eta_i\sigma_i,\qquad \sigma_1'\sigma_2'\sigma_3'=i\chi .$$

The last product is a multiple of the identity, so no change of spin basis can alter it. It equals $i$ for the right-handed Hamiltonian $c\,\sigma\cdot q$ and $-i$ for the left-handed one, $-c\,\sigma\cdot q$. The sector therefore contains four right-handed nodes ($n=0,2$) and four left-handed ones ($n=1,3$). In the sector $\gamma_5=-1$ all are reversed. "Alternating chirality" means this alternation at a fixed eigenvalue of $\gamma_5$; the full Dirac operator has both chiralities at every corner.

**Two dimensions.** The two-component operator $c(\sigma_1s_1+\sigma_2s_2)$ has no conserved chirality matrix, since a matrix commuting with both $\sigma_1$ and $\sigma_2$ is a multiple of the identity. Here $\chi$ is a winding number: as $q$ makes one turn around the corner, the vector $(s_1,s_2)$ makes $\chi$ turns.

**One dimension.** A massless right-moving component has $h=cP$, with energy $c\sin(pa)/a$ and velocity

$$v=\frac{dE}{dp}=c\cos(pa).$$

It is $+c$ at $p=0$ and $-c$ at $p=\pi/a$, which explains the packet moving the wrong way.

For a packet, the mean velocity is $c\langle\cos(pa)\rangle$, constant in time because $\cos(pa)$ commutes with $h$. Take an amplitude $e^{-x^2/(4w^2)}$ with $x$ and $w$ in sites. The average of the cosine requires the overlap of neighbouring amplitudes. From $x^2+(x+1)^2=2(x+\tfrac12)^2+\tfrac12$,

$$e^{-x^2/(4w^2)}e^{-(x+1)^2/(4w^2)}=e^{-1/(8w^2)}e^{-(x+1/2)^2/(2w^2)} .$$

For a packet many sites wide, the sum of the last Gaussian equals the norm sum to high accuracy, so $\langle\cos(pa)\rangle=\pm e^{-1/(8w^2)}$, with the minus sign for carrier $\pi/a$. With $w=8$ and $ct=20a$, the displacement is $\pm20e^{-1/512}=\pm19.961$ sites. Direct propagation gives the same values.

## Why a mass does not separate the doublers

Equation (1) gives all $2^d$ corners the same energy $mc^2$ on the positive branch. In $d=3$ with even $N$, this degeneracy follows from the symmetry

$$U_i=(-1)^{x_i/a}\,\beta\Sigma_i .$$

The alternating sign reverses every hop along $i$: it turns $P_i$ into $-P_i$ and leaves the other $P_j$ alone. The matrix factor must therefore anticommute with $\alpha_i$ and commute with the other $\alpha_j$ and with $\beta$. Commutation with $\beta$ is immediate. For the rest,

$$(\beta\Sigma_i)(\gamma_5\Sigma_j)=\beta\gamma_5\,\Sigma_i\Sigma_j,\qquad
(\gamma_5\Sigma_j)(\beta\Sigma_i)=-\beta\gamma_5\,\Sigma_j\Sigma_i .$$

If $j=i$, both spin products are one and the results are opposite. If $j\ne i$, then $\Sigma_j\Sigma_i=-\Sigma_i\Sigma_j$ and the results agree. Thus $U_i$ commutes with $H_0$ at any mass. Since $(-1)^{x_i/a}=e^{i\pi x_i/a}$, it moves $p_i$ by $\pi/a$; since $\beta$ anticommutes with $\gamma_5$, it reverses chirality.

A scalar potential $V(x)$ that multiplies all spinor components alike also commutes with $U_i$. Adding such a potential therefore leaves the doubling symmetry intact. The symmetry alone, however, forces only pairs of levels. Each $U_i$ squares to one and $U_iU_j=-U_jU_i$ for $i\ne j$, so $U_2$ turns an eigenstate with $U_1=+1$ into one of equal energy with $U_1=-1$. The product $U_1U_2U_3=i(-1)^{(x_1+x_2+x_3)/a}\beta$ commutes with every $U_i$; where it has a fixed value $\pm i$, $U_3=\pm iU_2U_1$ produces no further states. The full degeneracy of the eight corners also needs momentum conservation. A potential couples different corners through its Fourier components near the zone edge. For a potential smooth on the scale $a$ the resulting splitting is tiny; for a Coulomb cusp on a coarse grid it can be large.

## The Wilson term

The cure must distinguish an alternating function from a smooth one. A lattice Laplacian does so:

$$\Delta\psi(x)=\sum_i\frac{\psi(x+ae_i)+\psi(x-ae_i)-2\psi(x)}{a^2}
\;\longrightarrow\;-\frac{2}{a^2}\sum_i[1-\cos(p_ia)]\,\psi .$$

Add $W=-\tfrac12rca\,\beta\Delta$, with $r$ a dimensionless real number. The two minus signs cancel, and

$$H=c\sum_i\alpha_is_i+\beta M(p),\qquad
M(p)=mc^2+\frac{rc}{a}\sum_i[1-\cos(p_ia)]. \tag{4}$$

Because $W$ carries the matrix $\beta$, it anticommutes with the kinetic term, and the squaring that led to (1) now gives

$$E^2=c^2\sum_i\frac{\sin^2(p_ia)}{a^2}+M(p)^2. \tag{5}$$

At a corner the sines vanish. A zero component contributes $1-1=0$ to $M$, and an edge component contributes $1-(-1)=2$. Therefore

$$|E_K|=\left|mc^2+\frac{2nrc}{a}\right|. \tag{6}$$

For $m\ge0$ and $r>0$ the absolute value can be dropped, and each edge component raises the energy by $2rc/a$. This is $2r/a$ in units with $c=1$.

For $m=0$ and $r\ne0$, a zero of (5) needs all sines to vanish and also $2nr=0$, so $p=0$ alone remains. For $m\ge0$ and $r>0$, moreover, $M(p)\ge mc^2$, so no positive-branch state lies below the intended rest energy.

The mechanism is a momentum-dependent mass. In $d=3$ at $m=0$ it couples the left- and right-handed components present at each doubler corner, and in $d=1$ the left- and right-moving ones. The price is that $\gamma_5$ (in two-component $d=1$, the matrix $\alpha_1$) is no longer conserved at $m=0$, because $\beta$ anticommutes with it. The two-component operator in $d=2$ has no such matrix to lose; there the term simply opens a gap at each doubler corner. The doubling symmetry is broken too: $U_i$ changes $\cos(p_ia)$ into $-\cos(p_ia)$ in $M$.

For coding, collect the coefficients in $(H\psi)(x)$:

- $\psi(x)$ is multiplied by $\beta(mc^2+drc/a)$.
- $\psi(x+ae_i)$ is multiplied by $-ic\alpha_i/(2a)-rc\beta/(2a)$.
- $\psi(x-ae_i)$ is multiplied by $+ic\alpha_i/(2a)-rc\beta/(2a)$.

The Wilson term uses the same neighbours as the central difference.

## Worked example: corner energies

Take $d=3$, $m=1$, $r=1$ and $a=0.005$ bohr as round model parameters. With $c=137.036$, the rest energy is $mc^2=18\,778.9$ hartree and $c/a=27\,407.2$ hartree. The lift per edge component is

$$\frac{2rc}{a}=2\times27\,407.2=54\,814.4\ \text{hartree}=1.4916\ \text{MeV}.$$

The corners, with handedness referring to the massless operator at $\gamma_5=+1$, are:

| $n$ | corners | $\chi$ | $E$ with Wilson term (hartree) |
|---|---|---|---|
| 0 | 1 | $+1$ | 18 778.9 |
| 1 | 3 | $-1$ | 73 593.3 |
| 2 | 3 | $+1$ | 128 407.7 |
| 3 | 1 | $-1$ | 183 222.1 |

Without the Wilson term all eight energies are 18 778.9 hartree. The numerical check obtains both sets by applying the real-space matrices to alternating waves.

## Two limits on the word "lift"

**Relative sign.** If $m$ and $r$ have opposite signs, the two parts of (6) compete. A corner with $n\ge1$ becomes gapless at $m=-2nr/(ca)$. In the example, $n=1$ gives $m=-2/(137.036\times0.005)=-2.919$, and the three corners with one edge component then have zero energy. In general, opposite signs give the corner energy $\left|2n|r|c/a-|m|c^2\right|$, which lies above the rest energy $|m|c^2$ only if $n|r|>|m|ca$. Equal signs raise every doubler corner above the rest energy for any $r\ne0$, so they need no such condition.

**Shape of the band.** Equation (6) gives the energy at the corner, which need not be a local minimum. For small $q$, $\cos(K_ia+q_ia)\approx\eta_i(1-q_i^2a^2/2)$, hence

$$M(K+q)\approx M_K+\frac{rca}{2}\sum_i\eta_iq_i^2,\qquad M_K=mc^2+\frac{2nrc}{a}.$$

Square this to second order in $q$ and add $c^2\sum_iq_i^2$ from the sines. The coefficient of $q_i^2$ is $c^2+\eta_irca\,M_K$. Inserting $M_K$ gives

$$E^2\approx M_K^2+c^2\sum_iq_i^2\left[1+\eta_i\left(2nr^2+rmca\right)\right]. \tag{7}$$

Along an edge component $\eta_i=-1$. For $m\ge0$ and $r>0$, a doubler corner is thus a local minimum of the positive branch if $2nr^2+rmca<1$. In the example $mca=0.685$. For $n=1$ the edge bracket is

$$r=1:\quad 1-2-0.685=-1.685,$$
$$r=0.3:\quad 1-0.18-0.206=0.614 .$$

With $r=1$ the energy falls on leaving the corner in that direction. The lift must then not be read as a threshold below which no short-wavelength states exist. With $r=0.3$ the $n=1$ corner is a minimum, but its lift is smaller in proportion to $r$.

## The cost at physical momenta

At fixed momentum the Wilson term disappears as $a\to0$, but slowly. Take $p$ along one axis and expand for $pa\ll1$:

$$\frac{\sin^2(pa)}{a^2}=p^2-\frac{p^4a^2}{3}+\dots,\qquad M=mc^2+\frac{rcap^2}{2}+O(a^3).$$

Let $E_c^2=c^2p^2+m^2c^4$ be the continuum result. Squaring $M$ and inserting both expansions in (5) gives

$$E^2-E_c^2=rmc^3ap^2+c^2p^4a^2\left(\frac{r^2}{4}-\frac13\right)+O(a^3). \tag{8}$$

For $m\ne0$ the leading error is first order in $a$. Without the Wilson term it is second order. To leading order, the error in $E$ is the right side of (8) divided by $2E_c$.

For $p=20$ atomic units and the parameters above, $E_c=18\,977.8$ hartree. Measured from it, the errors are:

| $a$ (bohr) | naive (hartree) | Wilson, $r=1$ (hartree) |
|---|---|---|
| 0.005 | $-0.659$ | $+134.8$ |
| 0.0025 | $-0.165$ | $+67.6$ |

Halving $a$ divides the naive error by 3.996 and the Wilson error by 1.994, as the two orders require.

These errors should be compared with the kinetic energy, $18\,977.8-18\,778.9=198.9$ hartree. At the larger spacing the Wilson error is 68% of it; the naive error is 0.3%. The cause appears in the nonrelativistic limit. For small $p$, $E\approx M+c^2p^2/(2M)$, and to order $p^2$

$$E\approx mc^2+\frac{p^2}{2m}+\frac{rcap^2}{2}
=mc^2+\frac{p^2}{2m}\,(1+rmca). \tag{9}$$

The Wilson term leaves the rest energy unchanged but, for $m>0$ and $r>0$, makes the particle too light in its response to momentum. The relative error of the kinetic energy is $rmca=0.685$ in this limit, close to the 68% found at $p=20$.

Equation (9) supplies a practical criterion: $rmca\ll1$, so $ra$ must be small compared with the reduced Compton wavelength $1/(mc)$. Resolving the packet's wavelength is not enough. If a relative kinetic error $\varepsilon$ is allowed in the small-momentum limit of (9), then $r=\varepsilon/(mca)$, and the lift becomes

$$\frac{2rc}{a}=\frac{2\varepsilon}{ma^2}.$$

At fixed spacing, a smaller kinetic error therefore means a proportionally smaller lift. At fixed $\varepsilon$, refining the grid raises the doubler corners as $1/a^2$. It also makes $r$ grow as $1/a$, and by (7) a doubler corner is no longer a local minimum once $2nr^2+\varepsilon>1$; short-wavelength states then lie below the corner energy. They can do so even earlier, because a local minimum need not be the lowest energy among short wavelengths. The parameter $r$ should be chosen from both requirements: the accuracy needed at physical momenta, and the energy above which doublers no longer disturb the calculation.

## Numbers as computed

```
speed of light c = 137.035999 a.u.
spacing a = 0.005 bohr, mass m = 1.0 m_e, r = 1.0
rest energy = 18778.865 hartree
c/a = 27407.200 hartree; pi/a = 628.3185 1/bohr
spectra d=1,2,3 (N=6) match the dispersion formulas
d=1: zeros naive N=4: 2; Wilson N=4: 1; naive N=5: 1
d=2: zeros naive N=4: 4; Wilson N=4: 1; naive N=5: 1
d=3: zeros naive N=4: 8; Wilson N=4: 1; naive N=5: 1
d=1, N=41: lowest nonzero |E| = 0.076549 c/a
  continuum lowest nonzero |E| = 0.153248 c/a
d=3, gamma5=+1: right-handed nodes 4, left-handed 4
d=2 corner (0, 0): winding +1
d=2 corner (0, 1): winding -1
d=2 corner (1, 0): winding -1
d=2 corner (1, 1): winding +1
d=1 packets: density width 8.0 sites, ct = 20.0 a
  carrier 0: displacement +19.9610 sites
  carrier pi/a: displacement -19.9610 sites
doubling symmetry: exact for naive H, broken by Wilson term
d=3 corners: n, count, handedness, E naive, E Wilson (hartree)
  0  1  +1  18778.865  18778.865
  1  3  -1  18778.865  73593.265
  2  3  +1  18778.865  128407.664
  3  1  -1  18778.865  183222.064
lift per edge component = 54814.400 hartree = 1.49158 MeV
m = -2.91894 m_e: gapless corners = 3
r=0.3: edge curvature of E^2, n=1: +0.614 c^2
r=1.0: edge curvature of E^2, n=1: -1.685 c^2
p = 20.0 a.u.: continuum E = 18977.811 hartree
  a=0.005: error naive -0.6588, Wilson +134.843 hartree
  a=0.0025: error naive -0.1649, Wilson +67.624 hartree
  error ratio on halving a: naive 3.996, Wilson 1.994
  a=0.0001: gain in E^2 over its leading term = 0.999975
```
